# Hyperpolarizabilities in the two-state charge-transfer model and at the cyanine limit: test program

```python
"""Two-state valence-bond charge-transfer model in a static axial field F.
H = [[0, -t], [-t, V - mu*F]]: neutral state (dipole 0), CT state (dipole mu).
f = CT weight in the field-free ground state, m = 1 - 2f.
Convention: p(F) = p0 + alpha*F + beta*F**2/2 + gamma*F**3/6.
Result under test, for fixed t and mu and varying V:
  beta is largest at V = t, f = (1 - 1/sqrt(5))/2, value 6 mu^3/(25 sqrt(5) t^2);
  at V = 0 (f = 1/2, cyanine limit) beta = 0 and gamma has its global
  minimum -3 mu^4/(16 t^3).
Responses are found by numerical field derivatives of the dipole obtained
from matrix diagonalization, and compared with the closed forms.
Hartree atomic units throughout.
"""
import math
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

t0 = 0.04      # coupling, hartree (chosen)
mu = 6.0       # dipole of the CT state, e*a0 (chosen)

# Central 13-point derivative weights on scaled nodes
half = 6
nodes = np.arange(-half, half + 1) / half
moments = np.vander(nodes, increasing=True).T
weights = []
for order in (1, 2, 3):
    rhs = np.zeros(2 * half + 1)
    rhs[order] = math.factorial(order)
    weights.append(np.linalg.solve(moments, rhs))


def dipole(V, t, fields):
    """Ground-state dipole for an array of fields, by diagonalization."""
    fields = np.asarray(fields, dtype=float)
    H = np.zeros((fields.size, 2, 2))
    H[:, 0, 1] = H[:, 1, 0] = -t
    H[:, 1, 1] = V - mu * fields
    vectors = np.linalg.eigh(H)[1]
    return mu * vectors[:, 1, 0] ** 2


def responses(V, t=t0):
    """alpha, beta, gamma from numerical field derivatives."""
    reach = half * 0.05 * t / mu
    p = dipole(V, t, nodes * reach)
    return np.array([weights[k] @ p / reach ** (k + 1) for k in range(3)])


def closed_forms(V, t=t0):
    S = math.sqrt(V * V + 4 * t * t)
    return np.array([2 * mu**2 * t**2 / S**3,
                     6 * mu**3 * t**2 * V / S**5,
                     24 * mu**4 * t**2 * (V**2 - t**2) / S**7])


def state_data(V, t=t0):
    """CT weight, gap, transition dipole, dipole change from eigenvectors."""
    energy, c = np.linalg.eigh(np.array([[0.0, -t], [-t, V]]))
    d = c.T @ np.diag([0.0, mu]) @ c
    return c[1, 0] ** 2, energy[1] - energy[0], abs(d[0, 1]), d[1, 1] - d[0, 0]


scale = np.array([mu**2 / t0, mu**3 / t0**2, mu**4 / t0**3])

# Closed forms, mixing forms and sum over states against field derivatives
m_grid = np.linspace(-0.99, 0.99, 199)
V_grid = 2 * t0 * m_grid / np.sqrt(1 - m_grid**2)
numeric = np.array([responses(V) for V in V_grid])
worst = 0.0
for V, resp in zip(V_grid, numeric):
    f, gap, M, D = state_data(V)
    m = 1 - 2 * f
    by_mixing = np.array([
        mu**2 * (1 - m**2) ** 1.5 / (4 * t0),
        3 * mu**3 * m * (1 - m**2) ** 2 / (8 * t0**2),
        3 * mu**4 * (5 * m**2 - 1) * (1 - m**2) ** 2.5 / (16 * t0**3)])
    by_states = np.array([2 * M**2 / gap, 6 * M**2 * D / gap**2,
                          24 * M**2 * (D**2 - M**2) / gap**3])
    for other in (closed_forms(V), by_mixing, by_states):
        worst = max(worst, np.max(np.abs(resp - other) / scale))
# roundoff in a third derivative with relative step 0.05 is near 1e-10
assert worst < 1e-8

# beta has the sign of V and vanishes only at V = 0
away = np.abs(m_grid) > 1e-9
assert np.all(np.sign(numeric[away, 1]) == np.sign(V_grid[away]))
assert abs(responses(0.0)[1]) / scale[1] < 1e-8


def refine(component, sign, start):
    """Extremum of a numerical response near start, in units V/t."""
    found = minimize_scalar(lambda v: sign * responses(v * t0)[component]
                            / scale[component],
                            bounds=(start - 0.3, start + 0.3),
                            method="bounded", options={"xatol": 1e-8})
    return found.x


# Global scan over the mixing picks the region, then a search refines it
v_beta = refine(1, -1, V_grid[np.argmax(numeric[:, 1])] / t0)
v_beta_min = refine(1, 1, V_grid[np.argmin(numeric[:, 1])] / t0)
v_gamma = refine(2, 1, V_grid[np.argmin(numeric[:, 2])] / t0)
v_gamma_max = refine(2, -1, abs(V_grid[np.argmax(numeric[:, 2])]) / t0)
# a flat extremum magnifies roundoff in its position to about 1e-5
assert abs(v_beta - 1) < 1e-3 and abs(v_beta_min + 1) < 1e-3
assert abs(v_gamma) < 1e-3 and abs(v_gamma_max - math.sqrt(3)) < 1e-3
f_beta = state_data(v_beta * t0)[0]
assert abs(f_beta - (1 - 1 / math.sqrt(5)) / 2) < 1e-3
beta_max = responses(v_beta * t0)[1]
gamma_min = responses(v_gamma * t0)[2]
gamma_max = responses(v_gamma_max * t0)[2]
assert abs(beta_max / (6 * mu**3 / (25 * math.sqrt(5) * t0**2)) - 1) < 1e-6
assert abs(gamma_min / (-3 * mu**4 / (16 * t0**3)) - 1) < 1e-6
assert abs(responses(t0)[2]) / scale[2] < 1e-8

# gamma = -mu * d(beta)/dV, on numerical responses
for V in (-0.05, 0.01, 0.07):
    dV = 1e-3 * t0
    slope = (responses(V + dV)[1] - responses(V - dV)[1]) / (2 * dV)
    assert abs(responses(V)[2] + mu * slope) / scale[2] < 1e-5

# Gap held fixed instead of the coupling: the maximum of beta moves
gap_fixed = 2 * t0


def beta_fixed_gap(m):
    return responses(m * gap_fixed, gap_fixed * math.sqrt(1 - m * m) / 2)[1]


scan = [beta_fixed_gap(m) for m in m_grid]
m_start = m_grid[int(np.argmax(scan))]
m_gap = minimize_scalar(lambda m: -beta_fixed_gap(m) / scale[1],
                        bounds=(m_start - 0.05, m_start + 0.05),
                        method="bounded", options={"xatol": 1e-8}).x
assert abs(m_gap - 1 / math.sqrt(3)) < 1e-3
for m in (-0.6, 0.2, 0.8):
    formula = 1.5 * mu**3 * m * (1 - m * m) / gap_fixed**2
    assert abs(beta_fixed_gap(m) - formula) / scale[1] < 1e-7

# Saturation of the induced dipole at the cyanine limit
F = 0.002
p_zero, p_field = dipole(0.0, t0, [0.0, F])
induced = p_field - p_zero
a, b, g = responses(0.0)
linear = a * F
cubic = a * F + b * F**2 / 2 + g * F**3 / 6
assert induced < linear and abs(cubic - induced) < 0.1 * abs(linear - induced)

hartree_eV = physical_constants["Hartree energy in eV"][0]
beta_SI = physical_constants["atomic unit of 1st hyperpolarizability"][0]
gamma_SI = physical_constants["atomic unit of 2nd hyperpolarizability"][0]

print(f"coupling t = {t0:.3f} hartree")
print(f"CT dipole mu = {mu:.1f} e a0")
print("Responses from field derivatives (V, gap in hartree; rest a.u.)")
print("    V/t        V      f     gap    alpha      beta       gamma")
for v in (3.0, math.sqrt(3), 1.0, 0.5, 0.0, -0.5, -1.0, -math.sqrt(3)):
    f, gap, M, D = state_data(v * t0)
    a, b, g = responses(v * t0)
    b = round(b, 1) + 0.0
    g = round(g / 1e6, 4) + 0.0
    print(f"{v:7.4f} {v*t0:8.5f} {f:6.4f} {gap:7.5f} {a:8.2f}"
          f" {b:9.1f} {g:8.4f}e6")
print("Transition dipole M and dipole change D (e a0)")
for v in (1.0, 0.0):
    f, gap, M, D = state_data(v * t0)
    print(f"  V/t = {v:.1f}: M = {M:.4f}, D = {abs(round(D, 8)):.4f}")
print(f"beta maximum found at V/t = {v_beta:.4f}, f = {f_beta:.4f}")
print(f"beta maximum = {beta_max:.1f} a.u. = {beta_max*beta_SI:.4e} C^3 m^3 J^-2")
print(f"beta minimum found at V/t = {v_beta_min:.4f}")
print(f"gamma minimum found at V/t = {abs(round(v_gamma, 4)):.4f}")
print(f"gamma minimum = {gamma_min:.5e} a.u."
      f" = {gamma_min*gamma_SI:.4e} C^4 m^4 J^-3")
print(f"gamma maximum found at |V|/t = {v_gamma_max:.4f}")
print(f"gamma maximum = {gamma_max:.5e} a.u.")
print(f"gamma maximum / |gamma minimum| = {gamma_max/abs(gamma_min):.4f}")
print(f"gap at cyanine limit = {state_data(0.0)[1]*hartree_eV:.3f} eV")
print(f"fixed gap {gap_fixed:.3f} hartree: beta maximum at m = {m_gap:.4f},"
      f" f = {(1-m_gap)/2:.4f}")
print(f"fixed gap: beta maximum = {beta_fixed_gap(m_gap):.1f} a.u.")
print(f"Cyanine limit in field F = {F:.3f} a.u., induced dipole (e a0):")
print(f"  diagonalization  {induced:.6f}")
print(f"  linear term      {linear:.6f}")
print(f"  through cubic    {cubic:.6f}")
print(f"largest scaled deviation of formulas = {worst:.1e}")
print("done: every assertion held")
```

It prints:

```
coupling t = 0.040 hartree
CT dipole mu = 6.0 e a0
Responses from field derivatives (V, gap in hartree; rest a.u.)
    V/t        V      f     gap    alpha      beta       gamma
 3.0000  0.12000 0.0840 0.14422    38.40    3987.9   0.4908e6
 1.7321  0.06928 0.1727 0.10583    97.19   10821.8   1.0711e6
 1.0000  0.04000 0.2764 0.08944   161.00   14489.7   0.0000e6
 0.5000  0.02000 0.3787 0.08246   205.44   10876.3  -2.3032e6
 0.0000  0.00000 0.5000 0.08000   225.00       0.0  -3.7969e6
-0.5000 -0.02000 0.6213 0.08246   205.44  -10876.3  -2.3032e6
-1.0000 -0.04000 0.7236 0.08944   161.00  -14489.7   0.0000e6
-1.7321 -0.06928 0.8273 0.10583    97.19  -10821.8   1.0711e6
Transition dipole M and dipole change D (e a0)
  V/t = 1.0: M = 2.6833, D = 2.6833
  V/t = 0.0: M = 3.0000, D = 0.0000
beta maximum found at V/t = 1.0000, f = 0.2764
beta maximum = 14489.7 a.u. = 4.6459e-49 C^3 m^3 J^-2
beta minimum found at V/t = -1.0000
gamma minimum found at V/t = 0.0000
gamma minimum = -3.79687e+06 a.u. = -2.3675e-58 C^4 m^4 J^-3
gamma maximum found at |V|/t = 1.7321
gamma maximum = 1.07108e+06 a.u.
gamma maximum / |gamma minimum| = 0.2821
gap at cyanine limit = 2.177 eV
fixed gap 0.080 hartree: beta maximum at m = 0.5774, f = 0.2113
fixed gap: beta maximum = 19485.6 a.u.
Cyanine limit in field F = 0.002 a.u., induced dipole (e a0):
  diagonalization  0.445021
  linear term      0.450000
  through cubic    0.444938
largest scaled deviation of formulas = 1.7e-11
done: every assertion held
```
